# Kerr lens and hard-aperture self-amplitude modulation

## Premises and conventions

1. A ring cavity carries light in one direction. It contains a thin Kerr plate K (thickness $d$, nonlinear index $n_2>0$, index change $n_2I$) and a circular hard aperture A of radius $a$, each passed once per round trip. The Kerr lens is the sole power-dependent element.
2. The optics are paraxial and rotationally symmetric, so the astigmatism of folding mirrors is left out. Apart from K and A they are lossless, with real ray matrices of determinant 1.
3. $\lambda$ is the vacuum wavelength and $k_0=2\pi/\lambda$. Forward propagation carries the phase $e^{ik_0z}$. Distances in matrices are reduced distances, length divided by index.
4. The beam radius $w$ is the $1/e^2$ intensity radius. The field varies as $\exp[ik_0r^2/(2q)]$ with $1/q=1/R+i\lambda/(\pi w^2)$, where $R>0$ means a diverging beam.
5. $P$ is the instantaneous power in the plate. At each $P$ the transverse mode is the steady mode belonging to that $P$. The beam radius $w_K$ is constant across the plate.
6. The aperture samples a Gaussian beam and does not alter the mode.

Derivatives with respect to $P$ are taken at $P=0$.

## Statement

**Lens.** The curvature of the Kerr phase on the axis gives
$$\frac1{f_0}=\frac{8n_2dP}{\pi w_K^4}.$$
The lens that changes the second moments of a Gaussian beam as the full Kerr phase does, to first order in $P$, has one quarter of this power:
$$\frac1f=\frac{2n_2dP}{\pi w_K^4}.$$

**Mode.** Let $\psi_1$ be the Gouy phase from K to A, $\psi_2$ that from A back to K, and $\theta=\psi_1+\psi_2$. Let $B_K$ be the upper right element of the round-trip matrix starting at K. Then
$$\frac1{w_A}\frac{dw_A}{dP}=-\frac{n_2d}{2\lambda w_K^2}\,\frac{\cos(\psi_1-\psi_2)}{\sin\theta}=-\frac{\pi n_2d}{2\lambda^2}\,\frac{\cos(\psi_1-\psi_2)}{B_K}.$$

**Modulation.** The aperture transmission $T$ obeys
$$\frac{dT}{dP}=-\frac{4a^2}{w_A^2}\,e^{-2a^2/w_A^2}\,\frac1{w_A}\frac{dw_A}{dP}.$$

**Stability edge.** At fixed $a/w_A$, the magnitude of $dT/dP$ grows without bound towards a stability edge at which $B_K\to0$ while $\cos(\psi_1-\psi_2)$ stays away from zero. At an edge where $B_K$ keeps a nonzero limit, it stays bounded.

## Proof

### 1. Power of the Kerr lens

A Gaussian beam of power $P$ has the intensity
$$I(r)=\frac{2P}{\pi w_K^2}e^{-2r^2/w_K^2}.$$
The plate adds the phase
$$\varphi(r)=k_0n_2dI(r)=\varphi_0e^{-2r^2/w_K^2},\qquad \varphi_0=\frac{4n_2dP}{\lambda w_K^2}.$$
Near the axis, $\varphi\approx\varphi_0-2\varphi_0r^2/w_K^2$. A thin lens adds $-k_0r^2/(2f_0)$. Equating the quadratic terms gives $1/f_0=4\varphi_0/(k_0w_K^2)$, which is the stated on-axis power.

The wings of the beam see a weaker curvature. To find the lens that acts on the beam as a whole, let $\langle\cdot\rangle$ denote the average weighted with $I(r)$. The second moments of a beam are $\langle r^2\rangle$, the position–slope moment $V$ and the mean square slope $U$. A thin phase plate leaves $\langle r^2\rangle$ unchanged. The local slope is the phase gradient divided by $k_0$, so
$$\Delta V=\frac1{k_0}\langle r\,\partial_r\varphi\rangle .$$
The mean square slope is $U=\langle|\nabla u|^2/|u|^2\rangle/k_0^2$ for a field $u$. Replacing $u$ by $ue^{i\varphi}$, with the incoming phase $k_0r^2/(2R)$, gives to first order
$$\Delta U=\frac{2}{k_0R}\langle r\,\partial_r\varphi\rangle .$$
Both changes depend on $\varphi$ through the same average. A lens that reproduces this average therefore reproduces all three moments to first order.

With $s=2r^2/w_K^2$ the weight becomes $e^{-s}ds$, and $r\,\partial_r=2s\,\partial_s$. Hence
$$\langle r\,\partial_r\varphi\rangle=-2\varphi_0\int_0^\infty s\,e^{-2s}ds=-\frac{\varphi_0}2 .$$
For a lens, $\langle r\,\partial_r\varphi\rangle=-k_0\langle r^2\rangle/f=-k_0w_K^2/(2f)$. Equating the two gives
$$\frac1f=\frac{\varphi_0}{k_0w_K^2}=\frac{2n_2dP}{\pi w_K^4}=\frac1{4f_0}.$$

The plain average of the local lens power, $-\langle r^{-1}\partial_r\varphi\rangle/k_0$, equals $1/(2f_0)$. It lacks the weight $r^2$ with which the slope moments respond, so the mode calculation uses $1/(4f_0)$.

### 2. Ray matrices and Gouy phases

Let a matrix with elements $a_1,b_1,c_1,d_1$ carry a beam from $q$ to $q'$. Then
$$\begin{pmatrix}a_1&b_1\\c_1&d_1\end{pmatrix}\begin{pmatrix}1\\1/q\end{pmatrix}=\mu\begin{pmatrix}1\\1/q'\end{pmatrix},\qquad \mu=a_1+\frac{b_1}q .$$
Since the determinant is 1, $\mathrm{Im}(1/q')=\mathrm{Im}(1/q)/|\mu|^2$, and therefore $|\mu|=w'/w$. Define the Gouy phase $\psi$ by $\mu=(w'/w)e^{i\psi}$. The imaginary part of $\mu$ is $b_1\lambda/(\pi w^2)$, so
$$b_1=\frac{\pi ww'}\lambda\sin\psi .$$
Successive sections multiply their factors $\mu$, so their Gouy phases add.

Let $M_1$ lead from K to A and $M_2$ from A to K, with upper right elements $b_1$ and $b_2$. Then
$$b_1=\frac{\pi w_Kw_A}\lambda\sin\psi_1,\qquad b_2=\frac{\pi w_Kw_A}\lambda\sin\psi_2 .$$
After a full round trip the steady beam returns to its own $q$, and $\mu=e^{i\theta}$ is an eigenvalue of the round-trip matrix. The matrix is real, so the other eigenvalue is $e^{-i\theta}$. Half the trace is thus $m=\cos\theta$. A confined mode requires $|m|<1$, and a stability edge is a point where $|m|=1$. The upper right elements of the round trips starting at K and at A are
$$B_K=\frac{\pi w_K^2}\lambda\sin\theta,\qquad B_A=\frac{\pi w_A^2}\lambda\sin\theta .$$
The second relation can be written as
$$w_A^2=\frac\lambda\pi\,\frac{|B_A|}{\sqrt{1-m^2}} .$$

### 3. Response of the mode to a weak lens

Put a lens of power $F=1/f$ at K. The round trip starting at A becomes
$$M_1\begin{pmatrix}1&0\\-F&1\end{pmatrix}M_2 .$$
Multiplying out shows that $B_A$ changes to $B_A-Fb_1b_2$. The trace is unchanged under cyclic permutation of the factors, so it can be evaluated from K, where it drops by $FB_K$. Thus $m$ changes to $m-FB_K/2$.

Differentiating $\ln w_A^2$ at $F=0$ gives
$$\frac{2}{w_A}\frac{dw_A}{dF}=-\frac{b_1b_2}{B_A}-\frac{mB_K}{2(1-m^2)} .$$
Inserting the relations of step 2 yields
$$\frac{2}{w_A}\frac{dw_A}{dF}=-\frac{\pi w_K^2}{\lambda}\,\frac{2\sin\psi_1\sin\psi_2+\cos(\psi_1+\psi_2)}{2\sin\theta} .$$
The numerator equals $\cos(\psi_1-\psi_2)$, and therefore
$$\frac1{w_A}\frac{dw_A}{dF}=-\frac{\pi w_K^2}{4\lambda}\,\frac{\cos(\psi_1-\psi_2)}{\sin\theta} .$$

The lens power contains $w_K$, which itself depends on $P$. Since $F$ is proportional to $P$ at fixed $w_K$ and vanishes at $P=0$, the change of $w_K$ enters $F$ in second order. Hence $dF/dP=2n_2d/(\pi w_K^4)$ with $w_K$ taken at $P=0$. The chain rule gives the first form of the stated mode response. Replacing $w_K^2\sin\theta$ by $\lambda B_K/\pi$ gives the second form.

### 4. Response of the transmission

The aperture passes the fraction
$$T=\int_0^a\frac{4r}{w_A^2}e^{-2r^2/w_A^2}dr=1-e^{-2a^2/w_A^2} .$$
Its derivative with respect to $w_A$ is $-(4a^2/w_A^3)e^{-2a^2/w_A^2}$. Multiplication by $dw_A/dP$ gives the stated result. Transmission rises with power when the beam at the aperture shrinks.

Inserting the mode response gives
$$\frac{dT}{dP}=\frac{2a^2}{w_A^2}e^{-2a^2/w_A^2}\,\frac{\pi n_2d}{\lambda^2}\,\frac{\cos(\psi_1-\psi_2)}{B_K} .$$
At fixed $a/w_A$ the last fraction carries the dependence on the cavity adjustment, which proves the statement about stability edges. $\blacksquare$

## Application to a symmetric bow-tie ring

Two focusing mirrors of focal length $f_m$ enclose a short arm of reduced length $2x$ with K at its centre. A long arm of length $2y$ closes the ring. Define
$$X=\frac x{f_m},\qquad Y=\frac y{f_m},\qquad g=(1-X)(1-Y),$$
and take $X>1$ and $Y>1$. The half trip from K to the centre of the long arm has the matrix
$$H=\begin{pmatrix}1-Y&f_m(1-g)\\-1/f_m&1-X\end{pmatrix} .$$
The second half has the same matrix with its diagonal elements exchanged. Their product, the round trip starting at K, is
$$\begin{pmatrix}2g-1&2f_m(1-g)(1-X)\\-2(1-Y)/f_m&2g-1\end{pmatrix} .$$
The cavity is stable for $0<g<1$. There $B_K<0$, so $\sin\theta<0$, and $\theta=2\pi-\arccos(2g-1)$. The diagonal elements are equal, so K lies at a waist. With $|\sin\theta|=2\sqrt{g(1-g)}$, its Rayleigh length is
$$z_R=\frac{\pi w_K^2}\lambda=\frac{|B_K|}{|\sin\theta|}=f_m(X-1)\sqrt{\frac{1-g}g} .$$

Place the aperture directly behind the first curved mirror after K. The mirror does not change the beam radius, so
$$w_A=w_K\sqrt{1+x^2/z_R^2},\qquad \psi_1=\arctan\frac x{z_R},\qquad \psi_2=\theta-\psi_1 .$$

Both edges have $B_K\to0$ and $z_R\to0$, hence $\psi_1\to\pi/2$:

- At the inner edge, $X\to1$ and $g\to0$, so $\theta\to\pi$ and $\cos(\psi_1-\psi_2)\to1$. The beam at the aperture grows with power, and $dT/dP<0$.
- At the outer edge, $g\to1$ with $X$ staying above 1, so $\theta\to2\pi$ and $\cos(\psi_1-\psi_2)\to-1$. The beam at the aperture shrinks with power, and $dT/dP>0$.

An aperture at this place therefore favours high power near the outer edge.

## Numerical illustration: Yb:Y₂O₃ ceramic in a multi-gigahertz ring

The model plate represents a Yb:Y₂O₃ ceramic of thickness 1 mm. Its assumed parameters are a refractive index $n$ of 1.9, used for both phase and group velocity, and a nonlinear index of 10⁻¹⁹ m²/W. The assumed wavelength is 1080 nm. The results below belong to this model.

The ring has a repetition rate $\nu$ of 4.5 GHz, mirrors with $f_m$ = 7.5 mm, and $x$ = 11.2 mm. The optical path per round trip is $c/\nu$, where $c$ is the speed of light. The plate contributes $nd$ to this path but $d/n$ to the reduced length, so
$$2y=\frac c\nu-2x-d\left(n-\frac1n\right) .$$
This gives $y$ = 21.4 mm and $g$ = 0.916, a stable cavity.

| Quantity | Value |
|---|---|
| Waist radius $w_K$ | 19.6 µm |
| Rayleigh length $z_R$ | 1.12 mm |
| Beam radius $w_A$ at the aperture | 197 µm |
| $\cos(\psi_1-\psi_2)$ | −0.925 |
| $\sin\theta$ | −0.555 |
| $B_K$ | −0.623 mm |

At the plate faces $w^2$ exceeds $w_K^2$ by the fraction $[d/(2nz_R)]^2$ = 0.055, which the thin-plate premise sets to zero.

The mode response is $w_A^{-1}dw_A/dP$ = −2.00 × 10⁻⁷ W⁻¹. An aperture of radius 0.3 mm has a low-power loss of 0.971 % and a modulation coefficient
$$\frac{dT}{dP}=\kappa ,$$
with $\kappa$ = 1.80 × 10⁻⁸ W⁻¹. For an intracavity peak power of 20 kW, the linear result $\kappa P$ is a transmission gain of 3.60 × 10⁻⁴. Solving the steady mode at this power, with the lens power and $w_K$ made consistent, gives 3.52 × 10⁻⁴.

Moving the mirrors to $x$ = 10 mm at the same repetition rate takes the ring farther from the outer edge, to $g$ = 0.672. The magnitude of $w_A^{-1}dw_A/dP$ is then smaller by a factor of 3.79. At equal $a/w_A$, the modulation coefficient falls by the same factor.